# Tunnelling exponentials for two effective masses in a rectangular barrier

## The problem

An electron in a semiconductor channel meets a rectangular potential barrier of thickness $L=5$ nm. The top of the barrier lies $U=0.2$ eV above the energy of the electron. Consider two effective masses, $m_1=0.19\,m_e$ and $m_2=0.041\,m_e$, where $m_e$ is the free-electron mass.

1. Find the leading tunnelling exponential $D$ for each mass, and the ratio $D_2/D_1$.
2. The electron's energy is $E=0.1$ eV above the band edge outside the barrier. How does the transmission probability $T$ differ from $D$?
3. How thick must the barrier be for the light electron to have the same $T$ as the heavy one has at 5 nm?

The electron moves along $x$, normal to the barrier, in a single parabolic band. The mass is the same inside and outside, the potential is flat on both sides, and there is no scattering. The masses are model parameters. Lengths are in nm and energies in eV, which suit these data better than atomic units; the constant needed is

$$\frac{\hbar^2}{2m_e}=0.038100\ \text{eV nm}^2 .$$

## A tempting solution, which is wrong

Inside the barrier the Schrödinger equation reads

$$\psi''=\frac{2mU}{\hbar^2}\,\psi .$$

For the heavy electron the decaying solution is $e^{-\kappa_1x}$ with $\kappa_1=\sqrt{2m_1U}/\hbar$. The probability density is the square of the amplitude, so over the thickness $L$ it is multiplied by

$$D_1=e^{-2\kappa_1L}=4.60\times10^{-5}.$$

For the light electron there seems to be no need to start again. The mass enters the Schrödinger equation to the first power, multiplying $U$. A mass smaller by the factor $m_2/m_1$ should therefore make the exponent smaller by that factor:

$$D_2\overset{?}{=}D_1^{\,m_2/m_1}=\left(4.60\times10^{-5}\right)^{0.041/0.19}=0.116 .$$

On this account more than a tenth of the density survives 5 nm of forbidden region.

## Where the fault lies

The value of $D_1$ is right. The fault is in the scaling step, which treats the coefficient $2mU/\hbar^2$ as if it were the decay rate. That coefficient multiplies $\psi$ in an equation for the *second* derivative, and it has the unit 1/nm². A decay rate has the unit 1/nm. Substituting $\psi=e^{-\kappa x}$ gives $\psi''=\kappa^2\psi$, so the coefficient is $\kappa^2$. It is $\kappa^2$ that is proportional to the mass; the exponent $2\kappa L$ is proportional to $\sqrt m$.

The same conclusion follows from dimensions. The exponent is a pure number built from $m$, $U$, $L$ and $\hbar$, and these form one independent dimensionless combination, $mUL^2/\hbar^2$. An exponent proportional to $m$ would have to be proportional to $L^2$ as well. But the barrier is uniform, and a decaying wave loses the same fraction of its amplitude in each nanometre, so the exponent must be proportional to $L$. The combination must therefore enter through its square root, which carries $\sqrt m$ and $\sqrt U$ with it.

## The exponentials

With $m=\mu m_e$, the decay constant is

$$\kappa=\frac{\sqrt{2mU}}{\hbar}=\sqrt{\frac{\mu U}{\hbar^2/2m_e}} .$$

For the heavy electron,

$$\kappa_1=\sqrt{\frac{0.19\times0.2}{0.038100}}\ \text{nm}^{-1}=0.9987\ \text{nm}^{-1},\qquad 2\kappa_1L=9.987,$$

$$D_1=e^{-9.987}=4.60\times10^{-5}.$$

For the light electron,

$$\kappa_2=\sqrt{\frac{0.041\times0.2}{0.038100}}\ \text{nm}^{-1}=0.4639\ \text{nm}^{-1},\qquad 2\kappa_2L=4.639,$$

$$D_2=e^{-4.639}=9.67\times10^{-3}.$$

To one figure these are $5\times10^{-5}$ and $1\times10^{-2}$. The tempting answer for the light electron was about twelve times too large.

The correct scaling between the masses is

$$\frac{\kappa_2}{\kappa_1}=\sqrt{\frac{m_2}{m_1}}=0.4645,\qquad D_2=D_1^{\sqrt{m_2/m_1}} ,$$

and the ratio of the exponentials is

$$\frac{D_2}{D_1}=e^{2(\kappa_1-\kappa_2)L}=e^{9.9869-4.6392}=210 .$$

The exponent is roughly halved, yet the exponential changes by more than two orders of magnitude. This is because the exponent was large to begin with: halving it takes the square root of a small number.

The same fact limits how many digits deserve trust. From $\ln D=-2L\sqrt{2mU}/\hbar$, small changes of the inputs give

$$\delta\ln D=-2\kappa L\left(\frac{\delta L}{L}+\frac{\delta m}{2m}+\frac{\delta U}{2U}\right).$$

The halves come from the square root. A barrier 1% thicker lowers $D$ by about 10% for the heavy electron and by about 5% for the light one. If thickness and height are both uncertain by 3%, $D$ for the heavy electron can lie anywhere between $2.9\times10^{-5}$ and $7.2\times10^{-5}$. For a real barrier known no better than this, $D$ gives an order of magnitude, and even its first figure is uncertain.

## From the exponential to the transmission probability

The number $D$ describes the decay of a single exponential. It does not say how much of the incident wave enters the barrier, nor what happens at the far face. For that the wave must be matched at both faces.

Let the barrier occupy $0<x<L$, and let its top be at $V_0=E+U$ above the outside band edge. Outside, the wave number is $k=\sqrt{2mE}/\hbar$. On the left there are an incident and a reflected wave, $Ae^{ikx}+Be^{-ikx}$. On the right there is an outgoing wave, whose amplitude may be set to one: $e^{ik(x-L)}$. Since mass and wave number are equal on the two sides, the currents are in the ratio of the squared amplitudes, and $T=1/|A|^2$.

At the right face $\psi(L)=1$ and $\psi'(L)=ik$. The solution inside the barrier with these values is

$$\psi(x)=\cosh\kappa(L-x)-i\rho\,\sinh\kappa(L-x),\qquad \rho=\frac{k}{\kappa}.$$

At $x=L$ the first term gives 1. The derivative of the second term there is $+i\rho\kappa=ik$, the sign having changed because the argument contains $-x$. At the left face, therefore,

$$\psi(0)=\cosh\kappa L-i\rho\sinh\kappa L,$$

$$\psi'(0)=-\kappa\sinh\kappa L+ik\cosh\kappa L .$$

The waves on the left give $\psi(0)=A+B$ and $\psi'(0)=ik(A-B)$. Dividing the second by $ik$ and adding removes $B$:

$$A=\frac12\left[\psi(0)+\frac{\psi'(0)}{ik}\right].$$

Because $-\kappa/(ik)=i/\rho$, the second term in the bracket is $\cosh\kappa L+(i/\rho)\sinh\kappa L$, and

$$A=\cosh\kappa L+\frac i2\left(\frac1\rho-\rho\right)\sinh\kappa L .$$

Now take the squared modulus and use $\cosh^2=1+\sinh^2$:

$$|A|^2=1+\left[1+\frac14\left(\frac1\rho-\rho\right)^2\right]\sinh^2\kappa L
=1+\frac14\left(\frac1\rho+\rho\right)^2\sinh^2\kappa L .$$

The last step holds because the squares of the sum and of the difference of $1/\rho$ and $\rho$ differ by 4. Since $\rho^2=k^2/\kappa^2=E/U$,

$$\left(\frac1\rho+\rho\right)^2=\frac UE+2+\frac EU=\frac{(E+U)^2}{EU}=\frac{V_0^2}{EU},$$

and the transmission probability follows:

$$\frac1T=1+\frac{V_0^2}{4EU}\sinh^2\kappa L .$$

To bring out $D=e^{-2\kappa L}$, write

$$\sinh^2\kappa L=\frac{e^{2\kappa L}-2+e^{-2\kappa L}}4=\frac{1/D-2+D}{4}=\frac{(1-D)^2}{4D}.$$

With the abbreviation $G=16EU/V_0^2$ this gives

$$\frac1T=1+\frac{(1-D)^2}{GD}=\frac{1+(G-2)D+D^2}{GD},$$

$$T=\frac{GD}{1+(G-2)D+D^2}.$$

When $D\ll1$ the denominator is close to one and $T\approx GD$. This is the sense in which $D$ is the leading exponential: it carries the whole dependence on thickness at leading order, while $G$ depends on the energies alone. The relative amount by which $T$ falls short of $GD$ is $(G-2)D$ to first order in $D$; for $G<2$ this is negative, and $T$ lies slightly above $GD$.

For $E=0.1$ eV and $V_0=0.3$ eV,

$$G=\frac{16\times0.1\times0.2}{0.3^2}=3.556 .$$

The estimates $GD$ are $1.636\times10^{-4}$ for the heavy electron and $3.44\times10^{-2}$ for the light one. Integrating the Schrödinger equation numerically from the right face to the left, with an adaptive Runge–Kutta method and the starting values $\psi=1$, $\psi'=ik$, gives

$$T_1=1.635\times10^{-4},\qquad T_2=3.39\times10^{-2}.$$

The shortfall relative to $GD$ is 0.007% for the heavy electron and 1.5% for the light one, as $(G-2)D$ predicts.

So $T$ is about three and a half times $D$ here, and $D$ alone should not be reported as the transmission probability. The comparison between the masses suffers much less, because $G$ does not contain the mass and cancels from the ratio. The numerical transmissions have the ratio $T_2/T_1=207$, against 210 for the exponentials. The difference is the 1.5% correction for the light electron.

## What the prefactor means

The prefactor can be split into two factors,

$$G=\frac{4E}{V_0}\times\frac{4U}{V_0},$$

one for each face. To see this, write the wave inside the barrier as exponentials:

$$\psi(x)=\frac{1-i\rho}{2}\,e^{\kappa(L-x)}+\frac{1+i\rho}{2}\,e^{-\kappa(L-x)} .$$

The first term decays to the right. The second grows to the right and is produced by reflection at the far face. In a thick barrier the second term is negligible at $x=0$, so $|\psi(0)|^2\approx\frac14(1+\rho^2)/D$. At the far face $|\psi(L)|^2=1$. The fraction of the density that remains at the far face is therefore

$$\frac{|\psi(L)|^2}{|\psi(0)|^2}\approx\frac{4D}{1+\rho^2}=\frac{4U}{V_0}\,D ,$$

where $1+\rho^2=(U+E)/U=V_0/U$. This is the second factor. The first is what remains of $T\approx GD$: it is the density at the entry face relative to that of the incident wave, $|\psi(0)|^2/|A|^2\approx4E/V_0$.

A slow electron has $E\ll V_0$, so its density at the entry face is small: incident and reflected waves nearly cancel there. If $U$ is held at 0.2 eV, $D$ stays fixed while $G\approx16E/U$ goes to zero with $E$. For the heavy electron at $E=0.001$ eV the numerical integration gives $T/D=0.079$. Here $D$ overestimates the transmission by more than a factor of ten.

The prefactor also has an upper limit. From $(E-U)^2\ge0$ follows $4EU\le(E+U)^2$, and hence $G\le4$, with equality at $E=U$. For the heavy electron at $E=U=0.2$ eV the numerical result is $T/D=3.9996$. For $D\ll1$ the quotient $T/D\approx G$ depends on $E/U$ alone. It is 4 at $E=U$, passes through 1 near $E/U=1/14$ and $14$, and is 0.31 at $1/50$ and $50$. The exponential thus gives the order of magnitude of $T$ over a wide range of $E/U$, and overestimates $T$ by more than a factor of ten only when one energy is more than a hundred times smaller than the other, as in the example with $E/U=1/200$.

## Equal transmission for the light electron

At fixed $E$ and $V_0$, the formula for $T$ contains the mass and the thickness only through $\kappa L$, that is, through $mL^2$. Two electrons of the same energy have equal transmission if

$$m_2L_2^2=m_1L_1^2,\qquad L_2=L_1\sqrt{\frac{m_1}{m_2}}=\frac{5\ \text{nm}}{0.4645}=10.76\ \text{nm}.$$

This equality holds for the full $T$ of the model, prefactor and corrections included. Numerical integration for the light electron at this thickness gives $1.635\times10^{-4}$, the value found for the heavy electron at 5 nm. In this model, a channel material with the smaller mass needs a barrier a little more than twice as thick to block electrons of the same energy equally well.

## Where a law linear in the mass does hold

The opposite limit is a barrier so thin that $\kappa L\ll1$. Then $\sinh\kappa L\approx\kappa L$, and with $\kappa^2=2mU/\hbar^2$

$$\frac1T-1\approx\frac{V_0^2}{4EU}\,\frac{2mU}{\hbar^2}L^2=\frac{mV_0^2L^2}{2\hbar^2E}.$$

Here the mass does enter to the first power, and it comes with $L^2$, as the dimensional argument requires. But this is a law for $1/T-1$, not for a decay exponent. With $\kappa L\ll1$ the factor $e^{-2\kappa L}$ is close to one, and there is no exponential decay to speak of. With $\kappa L$ near 5 for the heavy electron and above 2 for the light one, the 5 nm barrier is far from this limit.

## Which height is meant, and which mass

The phrase "a 0.2 eV barrier" can also mean that the top lies 0.2 eV above the *band edge* outside. An electron with $E=0.05$ eV then has only $U=0.15$ eV to tunnel under. Both exponents are multiplied by $\sqrt{0.15/0.20}$, and the exponentials become

$$D_1=1.75\times10^{-4},\qquad D_2=1.80\times10^{-2}.$$

The heavy electron's exponential rises nearly fourfold and the light one's not quite twofold, since the same relative change acts on a larger exponent for the heavy electron. The height to be put into $\kappa$ is the one measured from the electron's energy.

If the barrier is made of a different material, the masses inside and outside may differ; call them $m_b$ and $m_o$. The current is $(\hbar/m)\,\mathrm{Im}(\psi^*\psi')$. A standard condition that keeps it continuous is that $\psi$ and $\psi'/m$ are continuous at each face. The slope just inside the right face is then $ik\,m_b/m_o$, and the matching above goes through unchanged with

$$\rho=\frac{k/m_o}{\kappa/m_b},\qquad G=\frac{16}{(\rho+1/\rho)^2}.$$

The decay constant is $\kappa=\sqrt{2m_bU}/\hbar$. It is thus the mass in the barrier that sets the exponential, while the outside mass enters only through the prefactor, by way of $\rho^2=(E/U)(m_b/m_o)$. The prefactor then depends on the ratio of the masses, and equal $m_bL^2$ no longer means equal $T$: with $m_o=0.19\,m_e$, $m_b=0.041\,m_e$ and $L=10.76$ nm, $T$ is $6.5\times10^{-5}$ rather than $1.635\times10^{-4}$.

All of this assumes that $\kappa^2$ is proportional to $U$ down to 0.2 eV below the barrier's band edge. If the band is not parabolic over that range, $\kappa$ has to be taken from the actual relation between energy and wave number in the barrier, and the square-root scaling with mass need not hold. The shift can be large for a light mass in a narrow-gap material: the two-band form $\kappa^2=(2mU/\hbar^2)(1-U/E_g)$ with a gap $E_g=0.74$ eV raises $D_2$ from $9.67\times10^{-3}$ to $1.9\times10^{-2}$.

Numbers in the example were calculated in double precision.
